\section*{Parallel internal fields in an insulating superlattice with unequal interface dipoles}

Take a periodic stack of 2.0 nm of Al$_2$O$_3$ and 3.0 nm of SiO$_2$. Let the electrostatic potential jump by $-0.30$ V on entering the SiO$_2$ and by $+0.60$ V on leaving it. With no free charge anywhere, the model below gives a field of 0.34 MV/cm in the Al$_2$O$_3$ and 0.78 MV/cm in the SiO$_2$, and both fields point the same way. Two things need explaining: how a potential can be periodic when the field has one direction in every layer, and why the two fields do not oppose each other.

\section{Setting and assumptions}

The layers $a$ and $b$ are stacked along $z$, with thicknesses $d_a,d_b$ and static permittivities $\varepsilon_a,\varepsilon_b>0$. These are absolute permittivities; the numbers quoted for them are relative to $\varepsilon_0$. The potential $\phi(z)$ is averaged over the layer plane and over the atomic oscillations along $z$, and $E=-d\phi/dz$. A positive field points towards $+z$ and makes $\phi$ fall in that direction.

Each interface carries a frozen polarization $p(z)$, which is the dipole layer left by bonding and charge rearrangement. It vanishes inside the layers. The assumptions are:

\begin{enumerate}
\item The response is linear and local: $D=\varepsilon(z)E+p(z)$.
\item The layers have no built-in polarization of their own.
\item There is no free or trapped charge.
\item The potential is periodic: $\phi(z+d_a+d_b)=\phi(z)$.
\end{enumerate}

Except in Section 5, the permittivity changes abruptly at each interface plane.

\section{The step and the displacement}

\paragraph{Lemma 1.} The displacement $D$ has one value throughout the superlattice. Across a region $R$ containing one interface, the potential changes by
\begin{equation}
\delta\phi_R=-D\int_R\frac{dz}{\varepsilon(z)}+\Delta,
\qquad
\Delta=\int_R\frac{p(z)}{\varepsilon(z)}\,dz ,
\label{eq:step}
\end{equation}
where $\Delta$ does not depend on $D$.

\paragraph{Proof.} Gauss's law for the averaged fields is $dD/dz=\rho_{\rm free}$. The right side is zero by assumption 3, so $D$ is constant. Assumption 1 then gives $E=(D-p)/\varepsilon$. Integrating $d\phi/dz=-E$ over $R$ yields
\begin{equation}
\delta\phi_R=-\int_R\frac{D-p}{\varepsilon}\,dz
=-D\int_R\frac{dz}{\varepsilon}+\int_R\frac{p}{\varepsilon}\,dz .
\end{equation}
Since $p$ is frozen, the last integral is independent of $D$. $\square$

The lemma separates two contributions. The first is the ordinary drop in a dielectric, and it is counted by extending each layer up to the interface plane. The second is the dipole step, the change of $\phi$ that would remain at $D=0$. A positive $p$ puts positive charge on the right of the dipole and negative charge on the left, so the potential rises along $+z$ and $\Delta>0$.

Let $\Delta_1$ be the step on crossing from $a$ to $b$, and $\Delta_2$ the step on crossing from $b$ to $a$, both taken along $+z$. If the two interfaces are mirror images, the second crossing undoes the first and $\Delta_2=-\Delta_1$. The inequality of the interfaces is therefore measured by
\begin{equation}
\delta=\Delta_1+\Delta_2 ,
\end{equation}
and not by the difference of the two signed steps.

\section{The internal fields}

\paragraph{Theorem 1.} Under assumptions 1 to 4,
\begin{equation}
D=\frac{\delta}{d_a/\varepsilon_a+d_b/\varepsilon_b},
\qquad
E_a=\frac{\varepsilon_b\,\delta}{M},
\qquad
E_b=\frac{\varepsilon_a\,\delta}{M},
\qquad
M=\varepsilon_b d_a+\varepsilon_a d_b .
\label{eq:main}
\end{equation}
If $\delta\neq0$, the two fields are parallel. Their combined potential drop cancels the net dipole step.

\paragraph{Proof.} Follow $\phi$ through one period: layer $a$, the first interface, layer $b$, the second interface. The changes must add to zero by assumption 4:
\begin{equation}
-E_a d_a+\Delta_1-E_b d_b+\Delta_2=0
\quad\Longrightarrow\quad
E_a d_a+E_b d_b=\delta .
\label{eq:loop}
\end{equation}
Inside the layers $p=0$, so Lemma 1 gives
\begin{equation}
\varepsilon_aE_a=\varepsilon_bE_b=D .
\label{eq:cont}
\end{equation}
Put $E_a=D/\varepsilon_a$ and $E_b=D/\varepsilon_b$ into (\ref{eq:loop}):
\begin{equation}
D\left(\frac{d_a}{\varepsilon_a}+\frac{d_b}{\varepsilon_b}\right)=\delta .
\end{equation}
The bracket equals $M/(\varepsilon_a\varepsilon_b)$, hence $D=\varepsilon_a\varepsilon_b\delta/M$. Division by $\varepsilon_a$ and by $\varepsilon_b$ gives the two fields. Both permittivities are positive, so (\ref{eq:cont}) forces $E_a$ and $E_b$ to have the same sign. $\square$

\paragraph{What opposes what.} For $\delta>0$ the dipoles raise the potential, on balance, in each period, and the layer fields lower it again by the same amount. The field averaged over the whole period is zero, because the average includes the thin dipole regions, where the net contribution has the other sign. This answers the first question of the opening. The opposition is between the layers and the dipoles, not between one layer and the other.

\paragraph{Numbers.} For the laminate, $\delta=-0.30+0.60=0.30$ V. With relative permittivities 9.0 and 3.9,
\begin{equation}
\frac{2.0}{9.0}+\frac{3.0}{3.9}=0.2222+0.7692=0.9915\ \text{nm}
\end{equation}
after rounding. Then $D/\varepsilon_0=0.300\ \text{V}/0.9915\ \text{nm}=3.03$ MV/cm, so $D=0.268\ \mu$C/cm$^2$. The fields are
\begin{equation}
E_a=\frac{3.026}{9.0}=0.336\ \text{MV/cm},\qquad
E_b=\frac{3.026}{3.9}=0.776\ \text{MV/cm}.
\end{equation}
The drops are 0.067 V in Al$_2$O$_3$ and 0.233 V in SiO$_2$, and they add up to $\delta$.

These fields were also computed from a discretized Poisson equation in which each dipole is an explicit pair of opposite charge sheets, scaled so that its step at $D=0$ is the stated one. The solution gives 0.3362 and 0.7759 MV/cm, as the theorem does. In eight random cells, with layers of 1.2 to 4 nm, relative permittivities between 2 and 25 and steps between $-1$ and $+1$ V, the fields were parallel each time. The largest departure from (\ref{eq:main}) was about $10^{-12}$ MV/cm.

\paragraph{Bound charge.} The fields differ in size although no free charge is present. Gauss's law for $E$ counts all charge, so the net bound charge per area at the $a$-to-$b$ interface is
\begin{equation}
\varepsilon_0(E_b-E_a)=0.039\ \mu\text{C/cm}^2 .
\end{equation}
The other interface carries the opposite amount. This charge comes from the unequal dielectric response of the layers. It can change the size of the field but, with both permittivities positive, not its direction.

\paragraph{Limits.} Equivalent interfaces have $\delta=0$ and no internal field, however large the individual steps are. If both thicknesses are multiplied by $\lambda$ at fixed steps, $M$ grows as $\lambda$ and the fields fall as $1/\lambda$, while the drops
\begin{equation}
E_ad_a=\delta\,\frac{\varepsilon_bd_a}{M},\qquad
E_bd_b=\delta\,\frac{\varepsilon_ad_b}{M}
\end{equation}
stay the same. If only $d_b$ grows, then $M\simeq\varepsilon_ad_b$. The drop in $b$ tends to $\delta$, and both fields vanish as $1/d_b$.

\section{Band offsets and the remaining gap}

\paragraph{Lemma 2.} Let $W_1$ and $W_2$ be the heights of the valence edge of $a$ above that of $b$ at the $a$-to-$b$ and $b$-to-$a$ interfaces. Then $W_1-W_2=e\delta$.

\paragraph{Proof.} In a layer the valence edge is $v-e\phi$, where $v$ is a bulk constant, $v_a$ or $v_b$. At either interface the offset is therefore $v_a-v_b+e(\phi_b-\phi_a)$, with the potentials extrapolated to the interface plane. At the first interface $\phi_b-\phi_a=\Delta_1$. At the second, the crossing runs from $b$ to $a$, so $\phi_b-\phi_a=-\Delta_2$. Thus
\begin{equation}
W_1=v_a-v_b+e\Delta_1,\qquad W_2=v_a-v_b-e\Delta_2 ,
\end{equation}
and subtraction gives $W_1-W_2=e(\Delta_1+\Delta_2)$. $\square$

The net step is thus the difference between two band offsets, and the bulk constants drop out. With a mean offset of 1.50 eV, the laminate has $W_1=1.65$ eV and $W_2=1.35$ eV.

The fields tilt the band edges. Take gaps of 6.5 eV in Al$_2$O$_3$ and 9.0 eV in SiO$_2$. At the two interfaces the valence edge of SiO$_2$ then lies 1.65 and 1.35 eV below that of Al$_2$O$_3$, and its conduction edge lies $9.0-6.5-1.65=0.85$ and $9.0-6.5-1.35=1.15$ eV above. The edges are linear inside each layer, so their extremes occur at the interfaces. Both extreme edges of the stack, the highest valence edge and the lowest conduction edge, therefore lie in Al$_2$O$_3$, at its opposite faces. The separation of these two edges is therefore the gap of 6.5 eV less the drop across that layer:
\begin{equation}
6.5-0.067=6.433\ \text{eV}.
\end{equation}
Because this is positive, no valence state in the stack is level with a conduction state in this band-edge picture, and tunnelling between the bands at constant energy is excluded. This number is not the lowest transition energy. In a 2 nm layer confinement outweighs the tilt: an effective-mass estimate with electron masses 0.25 to 0.4 and hole masses 0.6 to 6 in Al$_2$O$_3$ puts the lowest electron and hole levels 6.64 to 6.77 eV apart for masses 0.5 and 0.6 in SiO$_2$, and 6.65 to 6.80 eV apart if both layers are given the same masses. The field changes this spacing by no more than about 0.004 eV. The attraction between electron and hole is left out; the bulk hydrogenic formula gives 0.03 to 0.06 eV with a relative permittivity of 9 and 0.3 to 0.6 eV with one of 3. In the first case the radius, 1.3 to 2.7 nm, is not small beside the layer, and a variational estimate with the confined states and permittivities 9 and 3.9 gives about 0.11 to 0.16 eV or more. The level spacing is therefore not the optical edge either. The large gap also supports the neglect of free carriers in assumption 3, though not the neglect of trapped charge. With a rough band density of states of $2.5\times10^{19}$ cm$^{-3}$ and the factor $\exp(-E_{\rm gap}/2k_BT)$, counted over the whole period, the thermal carriers at 300 K number about $10^{-41}$ per cm$^2$ and period when the Fermi level lies at mid-gap. If electrodes hold it 2.1 eV or 1.0 eV below the conduction edge, the same estimate gives about $10^{-22}$ or $10^{-4}$ per cm$^2$, still negligible beside $D/e=1.7\times10^{12}$ cm$^{-2}$.

\section{Graded interfaces}

\paragraph{Proposition 1.} If $\varepsilon(z)$ varies smoothly across the interfaces, then
\begin{equation}
D=\frac{\delta}{\oint dz/\varepsilon(z)} ,
\label{eq:graded}
\end{equation}
where the integral runs over one period and the steps are those at $D=0$.

\paragraph{Proof.} Lemma 1 did not use an abrupt permittivity. Applied to a full period with both dipoles, it gives $0=-D\oint dz/\varepsilon+\Delta_1+\Delta_2$. $\square$

For a linear change over a width $w$, one interface contributes
\begin{equation}
\int_0^w\frac{dz}{\varepsilon_a+(\varepsilon_b-\varepsilon_a)z/w}
=\frac{w}{\varepsilon_b-\varepsilon_a}\ln\frac{\varepsilon_b}{\varepsilon_a}.
\end{equation}
With $w=0.4$ nm at both interfaces and the steps held fixed, $D$ rises by 1.6\% relative to the abrupt case. If the transition regions responded entirely like Al$_2$O$_3$, the change would be $+6.2\%$; if entirely like SiO$_2$, $-5.5\%$. Since $D$ decreases when $1/\varepsilon$ increases anywhere, these two values bound the change for any profile that stays between $\varepsilon_b$ and $\varepsilon_a$ within that width, as long as the steps are fixed. If $p(z)$ is held fixed instead, the grading also changes the steps $\int p/\varepsilon\,dz$, and the bound fails: for Gaussian dipole layers of standard deviation 0.05 nm, $D$ falls by 13\% when they are centred on the interface planes, falls by 21\% when they lie 0.1 nm inside SiO$_2$, and rises by 16\% when they lie 0.1 nm inside Al$_2$O$_3$. Lemma 2 also assumed an abrupt permittivity. With grading, the offsets extrapolated to the interface planes differ by $e(E_ad_a+E_bd_b)$, which is 0.305 eV here and not $e\delta=0.300$ eV.

\section{When the layer fields do oppose each other}

Now drop assumption 3 and put a sheet charge $\sigma$ per area at the $a$-to-$b$ interface. By Gauss's law $D$ returns to its value after one period only if the charge in the period adds to zero. We place the compensating charge $-\sigma$ on the other interface. If it lies inside a layer instead, the thresholds below change: in the laminate the field in $a$ first reverses at $\sigma/e=1.9\times10^{12}$ cm$^{-2}$ when $-\sigma$ is spread evenly through $a$, and at $4.3\times10^{12}$ cm$^{-2}$ when it is spread evenly through $b$, against $2.2\times10^{12}$ cm$^{-2}$ for two sheets.

\paragraph{Theorem 2.} With these sheets,
\begin{equation}
E_a=\frac{\varepsilon_b\delta-d_b\sigma}{M},\qquad
E_b=\frac{\varepsilon_a\delta+d_a\sigma}{M}.
\label{eq:sigma}
\end{equation}
For $\delta>0$ the fields are antiparallel if and only if
\begin{equation}
\sigma>\frac{\varepsilon_b\delta}{d_b}
\qquad\text{or}\qquad
\sigma<-\frac{\varepsilon_a\delta}{d_a}.
\label{eq:threshold}
\end{equation}

\paragraph{Proof.} The loop condition (\ref{eq:loop}) is unchanged, but Gauss's law now reads $\varepsilon_bE_b-\varepsilon_aE_a=\sigma$. Insert $E_b=(\varepsilon_aE_a+\sigma)/\varepsilon_b$ into (\ref{eq:loop}) and multiply by $\varepsilon_b$:
\begin{equation}
E_a(\varepsilon_bd_a+\varepsilon_ad_b)+d_b\sigma=\varepsilon_b\delta .
\end{equation}
This is the first formula. Then
\begin{align}
\varepsilon_bE_b&=\sigma+\varepsilon_aE_a
=\frac{\sigma(\varepsilon_bd_a+\varepsilon_ad_b)
+\varepsilon_a\varepsilon_b\delta-\varepsilon_ad_b\sigma}{M}\nonumber\\
&=\frac{\varepsilon_b(\varepsilon_a\delta+d_a\sigma)}{M},
\end{align}
which is the second. For $\delta>0$, $E_a$ is negative exactly when the first inequality in (\ref{eq:threshold}) holds, and $E_b$ is negative exactly when the second holds. The two cannot hold together, so either one makes the signs opposite. $\square$

For $\delta=0$ any nonzero $\sigma$ makes the fields antiparallel. Here the fields come from charged interfaces, which is a different mechanism from unequal dipoles.

\paragraph{Built-in polarization.} Suppose instead that the layers have built-in polarizations $P_a,P_b$ along $z$ and there is no free charge. Continuity of $D$ becomes $\varepsilon_aE_a+P_a=\varepsilon_bE_b+P_b$, or
\begin{equation}
\varepsilon_bE_b-\varepsilon_aE_a=P_a-P_b .
\end{equation}
Theorem 2 then applies with $\sigma=P_a-P_b$. Antiparallel fields are thus compatible with continuous $D$ and no free charge, but with both permittivities positive they require assumption 2 to fail. A layer of negative permittivity, stabilized in series with the other layer, would also give opposite fields; it lies outside the setting of this text.

\paragraph{Numbers.} In the laminate, $E_a$ vanishes at $\sigma/e=2.2\times10^{12}$ cm$^{-2}$ and $E_b$ at $-7.5\times10^{12}$ cm$^{-2}$. Between these values the fields stay parallel. Three cases show the change:
\begin{center}
\begin{tabular}{rrr}
$\sigma/e$ (cm$^{-2}$) & $E_a$ (MV/cm) & $E_b$ (MV/cm)\\
$+1\times10^{12}$ & $+0.18$ & $+0.88$\\
$+3\times10^{12}$ & $-0.13$ & $+1.09$\\
$-9\times10^{12}$ & $+1.74$ & $-0.16$
\end{tabular}
\end{center}

\section{What periodicity means for a finite stack}

A real stack has ends, and assumption 4 is then a statement about them.

\paragraph{Proposition 2.} Let a stack of $N$ periods begin and end inside layer $a$, so that it contains $N$ interfaces of each kind. (i) If it is isolated, with no charge on its ends and no applied field, the field is zero in every layer and the end-to-end potential is $N\delta$. (ii) If its ends are held at equal potential by electrodes, the layer fields are those of Theorem 1.

\paragraph{Proof.} Write $S=d_a/\varepsilon_a+d_b/\varepsilon_b$. Lemma 1 summed over all periods gives
\begin{equation}
\phi_{\rm end}-\phi_{\rm start}=N(\delta-DS).
\label{eq:stack}
\end{equation}
In case (i) $D=0$ outside, hence also inside, which leaves $N\delta$. In case (ii) the left side is zero, so $D=\delta/S$. $\square$

Periodicity is therefore a short-circuit condition. The electrodes supply the charge $\pm D$ per area on which the field lines end. For three periods of the laminate, the Poisson solution gives 0.90 V from end to end and no layer field when isolated, and 0.776 MV/cm in SiO$_2$ when shorted. Here the electrodes add no contact potential of their own; if they do, it enters the left side of (\ref{eq:stack}). They are also taken as ideal conductors. A real electrode takes up part of $N\delta$: for three periods, a screening length of 0.1 nm at each end (counted with the vacuum permittivity) lowers $D$ by 6\%, and a silicon electrode doped to $10^{17}$ cm$^{-3}$, at flat band without the dipoles, leaves about 46\% of the periodic $D$ in depletion and 88\% in accumulation if its carriers are treated classically; quantization of the accumulation layer lowers the second value to about 84\% for n-type Si(100).

The isolated staircase cannot grow without limit. After $6.5/0.30=21.7$ periods its height equals the gap of Al$_2$O$_3$, and moving electrons from the valence edge at one end to the conduction edge at the other begins to lower the energy. As an estimate, assume that charge passes between the two ends until the end-to-end potential is held at $E_g/e$, with $E_g$ the gap of $a$. Equation (\ref{eq:stack}) then gives
\begin{equation}
D_N=\frac{\delta}{S}\left(1-\frac{E_g}{eN\delta}\right),\qquad N\delta>E_g/e .
\end{equation}
As $N\to\infty$ this tends to the periodic value. A very long isolated stack in equilibrium thus approaches Theorem 1 by itself. In a good insulator the transfer may be too slow to occur.

\section{The model beside real laminates}

Al$_2$O$_3$/SiO$_2$ stacks with layers of a few nanometres are made as thin-film dielectrics, and the permittivities and gaps used here are rough typical values. The two steps and the mean band offset are chosen, not measured. Steps of some tenths of a volt are a reasonable size for oxide interfaces, but $\delta$ is what remains after two such steps partly cancel: an error of 0.05 V in one of them changes both fields by 17\%. The assumption most at risk is the absence of trapped charge, since deposited oxides can hold $10^{12}$ cm$^{-2}$ or more. Sheets of $\pm10^{12}$ cm$^{-2}$ with the positive one at the $a$-to-$b$ interface lower $E_a$ by 46\% and raise $E_b$ by 13\%, relative to the charge-free values, and three times as much reverses $E_a$. The threshold (\ref{eq:threshold}) holds only for balanced sheets $\pm\sigma$. Trapped charge of one sign that is repeated along the stack is more damaging. In a shorted stack of $N$ periods it is compensated by the electrodes; with a charge $-q$ per area on each of the $2N$ interfaces, and with the stack beginning and ending in equal halves of a layer $a$, $D$ falls by $q$ at every interface, from $\delta/S+Nq$ in the first layer to $\delta/S-Nq$ in the last. The field in the last Al$_2$O$_3$ layer then reverses at $q=\delta/(SN)$, that is at $q/e=1.7\times10^{12}/N$ cm$^{-2}$, or $1.7\times10^{11}$ cm$^{-2}$ for ten periods. In general, let $Q_k$ be the trapped charge per area summed from the first electrode up to layer $k$. Gauss's law gives $D_k=D_{\rm first}+Q_k$, and the short-circuit condition then gives $D_k=\delta/S+Q_k-\langle Q\rangle$, where $\langle Q\rangle$ is the average of $Q_k$ over the layers with weights $d/\varepsilon$. The dipoles set the direction of the field if $|Q_k-\langle Q\rangle|$ is small compared with $\delta/S$ in every layer. A small net charge is not enough: for ten periods with $-q$ on the first ten interfaces and $+q$ on the last ten, the net charge is zero and $E_a$ reverses in the middle of the stack at $q/e=3.3\times10^{11}$ cm$^{-2}$.

Two further estimates give small numbers. The fields are about 5\% and 8\% of rough breakdown fields of 7 and 10 MV/cm. The electrostatic strain in SiO$_2$, estimated as $DE_b/2$ divided by an elastic modulus of 70 GPa, is $1.5\times10^{-6}$; this holds the permittivity fixed, and its change with density raises the estimate to roughly $3\times10^{-6}$. The use of bulk permittivities in layers this thin is not tested here beyond the interface-width estimate of Section 5.

\section*{Numbers as computed}
\begin{verbatim}
INPUTS (a = Al2O3, b = SiO2, rough typical values)
thickness d_a, d_b: 2.0, 3.0 nm
relative permittivity a, b: 9.0, 3.9
potential step a-to-b, b-to-a: -0.30, +0.60 V
band gap a, b: 6.5, 9.0 eV
mean valence offset (a above b): 1.50 eV
RESULTS
net step delta: 0.300 V
d_a/eps_a, d_b/eps_b: 0.2222, 0.7692 nm
their sum: 0.9915 nm
displacement D: 0.2679 uC/cm2
D over vacuum permittivity: 3.0259 MV/cm
field E_a, E_b (formula): 0.3362, 0.7759 MV/cm
field E_a, E_b (Poisson): 0.3362, 0.7759 MV/cm
potential drop in a, b: 0.0672, 0.2328 V
bound charge at a-to-b interface: 0.0389 uC/cm2
valence offset at a-to-b, b-to-a: 1.650, 1.350 eV
gap left over the whole cell: 6.433 eV
largest field error, 8 random cells: 1.1e-12 MV/cm
SHEET CHARGE (+ at a-to-b, opposite at b-to-a)
density that cancels E_a: 2.155e+12 per cm2
density that cancels E_b: -7.461e+12 per cm2
at +1e+12 per cm2: E_a, E_b = +0.1802, +0.8799 MV/cm
at +3e+12 per cm2: E_a, E_b = -0.1318, +1.0878 MV/cm
at -9e+12 per cm2: E_a, E_b = +1.7401, -0.1601 MV/cm
FINITE STACK
isolated, 3 periods: end-to-end potential 0.900 V
isolated: field in b 0.0000 MV/cm
shorted electrodes: field in b 0.7759 MV/cm
periods until the staircase equals the gap of a: 21.7
NEGLECTED EFFECTS
transition width tried at each interface: 0.4 nm
change of D, linear grading: +1.62 %
change of D, transition all like a: +6.23 %
change of D, transition all like b: -5.54 %
change of fields if one step is off by 0.05 V: 16.7 %
rough breakdown field a, b: 7, 10 MV/cm
field/breakdown a, b: 4.8, 7.8 %
temperature: 300 K; band density of states: 2.5e+19 per cm3
log10 of thermal carriers per cm2 and period: -40.9
elastic modulus: 70 GPa; electrostatic strain in b: 1.5e-06
\end{verbatim}
